# Bandgap narrowing and the current gain of an npn transistor: solution key

## Question (20 marks)

An npn transistor has a phosphorus-diffused silicon emitter. Depth $x$ runs from the emitter contact, $x=0$, to the base side of the emitter, $x=W$. The net donor concentration is Gaussian,

$$N(x)=N_s\,e^{-x^2/L^2},\qquad 0\le x\le W .$$

The effective intrinsic concentration $n_{ie}$ is defined through the apparent narrowing $\Delta E$ of the gap:

$$n_{ie}^2=n_i^2\,e^{\Delta E/kT},\qquad \Delta E=E_1\ln\frac{N}{N_0}\quad (N\ge N_0).$$

The same law holds in the uniform base, with acceptor concentration $N_B$ and width $W_B$.

Replace the Gaussian by two uniform layers of thickness $W/2$, with the concentrations $N_1=N(W/4)$ and $N_2=N(3W/4)$. Then:

- (a) find the hole current into the emitter;
- (b) find the gain $\beta=J_C/J_B$ and compare it with the formula for a uniform emitter;
- (c) find the temperature below which heavier emitter doping lowers the gain;
- (d) find the temperature dependence of the gain;
- (e) compare the two-layer result with the full Gaussian.

**Data.** All parameters in this table are assumed values of a model device.

| Parameter | Value |
|---|---|
| $E_1$ | 18.7 meV |
| $N_0$ | 7 × 10¹⁷ cm$^{-3}$ |
| $N_s$ | 10²⁰ cm$^{-3}$ |
| $N_B$ | 10¹⁸ cm$^{-3}$ |
| $W$ | 400 nm |
| $L$ | 200 nm |
| $W_B$ | 100 nm |
| Electron diffusivity in the base, $D_B$ | 10 cm$^2$/s |
| Hole diffusivity in the emitter, $D_E$ | 2 cm$^2$/s |

**Premises.** The problem is one-dimensional and steady. Dopants are fully ionised and injection is low, so the majority concentration equals the net doping. Minority carriers are nondegenerate. Recombination takes place at the emitter contact alone, where the excess hole concentration is zero. The majority quasi-Fermi level is flat in each region. The base–emitter voltage is $V>0$ and the base–collector voltage is zero. The parameters $E_1$, $N_0$, the widths and the diffusivities do not depend on temperature or on doping. Current densities $J_B$ and $J_C$ are magnitudes.

## (a) One unknown in the emitter (4 marks)

Let $u=pn/n_{ie}^2=e^{(E_{Fn}-E_{Fp})/kT}$. The hole current density is $J_p=\mu_p p\,dE_{Fp}/dx$. With $E_{Fn}$ constant, $dE_{Fp}/dx=-kT\,u'/u$. The Einstein relation $qD_E=\mu_p kT$ and $p/u=n_{ie}^2/N$ then give

$$J_p=-qD_E\frac{n_{ie}^2}{N}\frac{du}{dx}.$$

Without recombination in the bulk, $J_p$ is constant, so $u$ is linear within each uniform layer. The boundary values are $u(0)=1$ at the contact and $u(W)=U=e^{qV/kT}$ at the junction. The quasi-Fermi levels are continuous at the interface between the layers, so one unknown remains: $u_m=u(W/2)$.

Define the conductance of layer $i$ for holes,

$$g_i=\frac{2D_E\,n_{ie,i}^2}{N_iW}.$$

Equal currents in the two layers require

$$\frac{J_B}{q}=g_1(u_m-1)=g_2(U-u_m),$$

and therefore

$$u_m=\frac{g_1+g_2U}{g_1+g_2},\qquad J_B=q\,\frac{g_1g_2}{g_1+g_2}\,(U-1).$$

The layers act as two resistances $1/g_1$ and $1/g_2$ in series.

## (b) The gain (4 marks)

The same argument for electrons in the base, with $u=U$ at the emitter side and $u=1$ at the collector side, gives

$$J_C=\frac{qD_Bn_{ie,B}^2}{N_BW_B}(U-1).$$

The factor $U-1$ cancels in the ratio:

$$\beta=\frac{D_Bn_{ie,B}^2}{N_BW_B}\left(\frac1{g_1}+\frac1{g_2}\right)
=\frac{D_BW}{D_EW_B}\;\frac12\sum_{i=1}^{2}\frac{N_i}{N_B}\,e^{-(\Delta E_i-\Delta E_B)/kT}.$$

**Comparison with the uniform emitter.** For $N_1=N_2=N_E$ the sum collapses to

$$\beta=\frac{D_BN_EW}{D_EN_BW_B}\,e^{-(\Delta E_E-\Delta E_B)/kT},$$

which is the general statement for a uniform emitter. The two-layer gain is the mean of two such expressions, one for each layer concentration.

Now insert the logarithmic law. Since $e^{-\Delta E/kT}=(N/N_0)^{-E_1/kT}$, each term becomes a power:

$$\boxed{\;\beta=\beta_*\,\frac12\left[\left(\frac{N_1}{N_B}\right)^{s}+\left(\frac{N_2}{N_B}\right)^{s}\right],\quad s=1-\frac{E_1}{kT},\quad \beta_*=\frac{D_BW}{D_EW_B}\;}$$

**Numbers at 300 K.** The layer concentrations are $N_1$ = 7.79 × 10¹⁹ cm$^{-3}$ and $N_2$ = 1.05 × 10¹⁹ cm$^{-3}$. The narrowings are 88.1 meV and 50.7 meV in the emitter layers and 6.67 meV in the base. With $s$ = 0.277 and $\beta_*$ = 20.0, the gain is $\beta$ = 52.5.

Without narrowing, $E_1=0$ and $s=1$, and the same device would have $\beta$ = 884. Narrowing multiplies the gain by 0.0594.

## (c) Where heavier doping stops helping (4 marks)

Raise $N_s$ at fixed $W$ and $L$. Both layer concentrations are proportional to $N_s$, so $\beta\propto N_s^{\,s}$ and

$$\frac{\partial\ln\beta}{\partial\ln N_s}=s=1-\frac{E_1}{kT}.$$

The slope changes sign at

$$T_1=\frac{E_1}{k},$$

which is 217.0 K for the assumed $E_1$. Above $T_1$ heavier doping raises the gain, at $T_1$ it leaves the gain unchanged, and below $T_1$ it lowers the gain.

The unknown of part (a) shows the reason. The share of the total resistance that lies in the heavily doped layer is

$$\frac{u_m-1}{U-1}=\frac{1/g_1}{1/g_1+1/g_2}=\frac{N_1^{\,s}}{N_1^{\,s}+N_2^{\,s}}.$$

It is 0.635 at 300 K, one half at $T_1$, and 0.329 at 160 K. Below $T_1$ the heavily doped layer therefore opposes the hole current less than the lightly doped one. The growth of $n_{ie}^2$ with doping then outweighs the growth of $N$ itself.

At $T_1$ all powers equal 1. The gain is then $\beta_*$, whatever the values of $N_1$, $N_2$ and $N_B$ within the range of the logarithmic law.

## (d) Temperature dependence (4 marks)

Since $ds/dT=E_1/(kT^2)$, differentiation of the boxed result gives

$$\frac{d\ln\beta}{dT}=\frac{A}{kT^2},\qquad
A=w_1(\Delta E_1-\Delta E_B)+w_2(\Delta E_2-\Delta E_B),\qquad
w_i=\frac{N_i^{\,s}}{N_1^{\,s}+N_2^{\,s}} .$$

Here $\Delta E_1$ and $\Delta E_2$ are the narrowings in layers 1 and 2. Both layers are doped more heavily than the base, so $A>0$ and the gain rises with temperature.

**Comparison with the uniform emitter.** There $A=\Delta E_E-\Delta E_B$ is a constant activation energy. In the two-layer emitter $A$ is a weighted mean of two such energies, and the weights depend on temperature:

$$\frac{dA}{ds}=E_1\,w_1w_2\left(\ln\frac{N_1}{N_2}\right)^2>0 .$$

Thus $A$ increases with temperature, as the weight moves to the heavily doped layer.

**Numbers at 300 K.** The activation energy is $A$ = 67.8 meV, and the gain rises by 0.874 percent per kelvin.

## (e) The full Gaussian (4 marks)

For a continuous profile the layer resistances add up to an integral:

$$J_B=\frac{q(U-1)}{\displaystyle\int_0^W\frac{N\,dx}{D_E\,n_{ie}^2}} .$$

With the logarithmic law, $N/n_{ie}^2=N_0^{\,1-s}N^{\,s}/n_i^2$. The gain becomes

$$\beta_G=\beta_*\left(\frac{N_s}{N_B}\right)^{s}F(s),\qquad
F(s)=\frac1W\int_0^W e^{-s x^2/L^2}\,dx .$$

For $s>0$ the integral is

$$F(s)=\frac{L}{W}\sqrt{\frac{\pi}{4s}}\;\operatorname{erf}\!\left(\sqrt s\,\frac WL\right),$$

and $F(0)=1$. For $s<0$ the integral for $F$ is evaluated numerically.

In the two-layer model $F(s)$ is replaced by its midpoint sum,

$$F_2(s)=\tfrac12\left(e^{-sW^2/16L^2}+e^{-9sW^2/16L^2}\right).$$

Neither $F$ nor $F_2$ contains $N_s$. Both models therefore have the same doping exponent $s$ at every temperature, the same $T_1$, and the same gain $\beta_*$ at $T_1$. They differ in the prefactor at other temperatures.

| $T$ (K) | $s$ | $\beta$, two layers | $\beta_G$, Gaussian | Gain factor when $N_s$ doubles |
|---|---|---|---|---|
| 160 | −0.356 | 6.44 | 6.87 | 0.781 |
| 217.0 | 0 | 20.0 | 20.0 | 1 |
| 300 | 0.277 | 52.5 | 52.0 | 1.21 |
| 400 | 0.457 | 103 | 102 | 1.37 |

The activation energies can be compared in closed form at $T_1$, where $A=E_1\,d\ln\beta/ds$ at $s=0$:

$$A_2=E_1\left[\ln\frac{N_s}{N_B}-\frac{5}{16}\frac{W^2}{L^2}\right],\qquad
A_G=E_1\left[\ln\frac{N_s}{N_B}-\frac13\frac{W^2}{L^2}\right].$$

The values are 62.7 meV for two layers and 61.2 meV for the Gaussian. Their difference is $E_1W^2/(48L^2)$.

## Final answer

For any profile $N(x)=N_sf(x)$ that stays above $N_0$, with $f$ fixed,

$$\beta=\beta_*\left(\frac{N_s}{N_B}\right)^{1-E_1/kT}\left\langle f^{\,1-E_1/kT}\right\rangle ,$$

where the brackets denote the mean over $0\le x\le W$. The two-layer emitter and the Gaussian emitter are two cases of this formula. Under the stated premises, raising $N_s$ lowers the gain below $T_1=E_1/k$, which is 217.0 K in the model.